# Why a Topological Semimetal Film Can Become Less Resistive When Thinned: a numerical check

```python
"""
Claim: a film with constant surface sheet conductance Gs in parallel with a
bulk (conductivity s0, mean free path l, boundary specularity p) has a
resistivity that falls on thinning at every thickness t if and only if
    Gs >= (3/8) (1-p) s0 l.
Otherwise the resistivity peaks at t*, where D(t*) = Gs, D = t dGb/dt - Gb.
Gb: bulk sheet conductance. SI units inside unless a name says otherwise.
The slab model uses units of layer spacing a and energy hbar*v/a.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad

nm = 1e-9
e2_h = sc.e**2 / sc.h
nodes, weights = np.polynomial.legendre.leggauss(400)
U, W = (nodes + 1) / 2, weights / 2


def bulk_sheet(t, s0, l, p):
    """Bulk sheet conductance from the closed angular integral."""
    decay = np.exp(-t / (l * U))
    F = (1 - decay) / (1 - p * decay)
    return s0 * (t - 1.5 * l * (1 - p) * np.sum(W * (U - U**3) * F))


def deficit(t, s0, l, p):
    """D(t) = t dGb/dt - Gb, differentiated by hand."""
    x = t / (l * U)
    decay = np.exp(-x)
    F = (1 - decay) / (1 - p * decay)
    dF = (1 - p) * decay / (1 - p * decay)**2
    return 1.5 * s0 * l * (1 - p) * np.sum(W * (U - U**3) * (F - x * dF))


def boltzmann_ratio(thickness_over_l, p, steps=4000):
    """Film/bulk conductivity by marching the transport equation in depth."""
    y, w = np.polynomial.legendre.leggauss(60)
    u, w = (y + 1) / 2, w / 2
    h = thickness_over_l / steps / u
    g = np.array([np.zeros_like(u), np.ones_like(u)])  # two trial starts
    total = 0.5 * g
    for _ in range(steps):
        g = (g * (1 - h / 2) + h) / (1 + h / 2)
        total = total + g
    mean = (total - 0.5 * g) / steps
    # wall condition: outgoing = p * incoming, incoming = far-end value
    start = p * g[0] / (1 - p * (g[1] - g[0]))
    profile = mean[0] + start * (mean[1] - mean[0])
    return 1.5 * np.sum(w * (1 - u**2) * profile)


def pocket_sigma(valleys, kF, l):
    return valleys * sc.e**2 * kF**2 * l / (6 * np.pi**2 * sc.hbar)


def slab_share(layers, kT, cos_k0=0.0):
    """Boltzmann sheet conductance of a Weyl slab, Fermi level at the nodes,
    divided by the value for two full arcs of length pi (k0 = pi/2)."""
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0, -1.0]).astype(complex)
    hop = np.kron(np.eye(layers, k=1), sy / 2j - sz / 2)
    hop = hop + hop.conj().T
    HX, HZ = np.kron(np.eye(layers), sx), np.kron(np.eye(layers), sz)
    dkx, dkz = 0.01, 0.04
    kx = (np.arange(40) + 0.5) * dkx
    total = 0.0
    for kz in (np.arange(50) + 0.5) * dkz:
        mass = 2 + cos_k0 - np.cos(kz) - np.cos(kx)
        H = (hop + np.sin(kx)[:, None, None] * HX
             + mass[:, None, None] * HZ)
        E, vec = np.linalg.eigh(H)
        up, dn = vec[:, 0::2, :], vec[:, 1::2, :]
        mean_x = 2 * np.sum((up.conj() * dn).real, axis=1)
        mean_z = np.sum(abs(up)**2 - abs(dn)**2, axis=1)
        v = np.cos(kx)[:, None] * mean_x + np.sin(kx)[:, None] * mean_z
        total += np.sum(v**2 / (4 * kT * np.cosh(E / (2 * kT))**2))
    return 4 * total * dkx * dkz / (2 * np.pi)


# ---- example parameters (round, assumed values) ----
# The bulk values are roughly those of niobium phosphide films. The Fermi line
# of 40 1/nm per surface is an assumption, about twice the width of the NbP
# (001) surface zone. With the other values kept, a line shorter than about
# 15 1/nm would no longer make the resistivity fall at every thickness.
valleys, kF, l, p = 24, 1.0 / nm, 5 * nm, 0.0
line_length, l_surf, cos2 = 40 / nm, 10 * nm, 0.5
velocity, spacing, T = 3e5, 0.3 * nm, 300.0
s0 = pocket_sigma(valleys, kF, l)
Gs = 2 * e2_h * line_length * l_surf / (2 * np.pi) * cos2
threshold = 0.375 * (1 - p) * s0 * l
l_crit = np.sqrt(8 * Gs / (3 * (1 - p) * s0 / l))


def rho(t, s=s0, mfp=l, surface=Gs):
    """Resistivity in micro-ohm cm."""
    return 1e8 * t / (surface + bulk_sheet(t, s, mfp, p))


# ---- test: bulk film formula against the marched transport equation ----
worst_fs = 0.0
for x in (0.42, 2.0):
    for spec in (0.0, 0.5):
        formula = bulk_sheet(x, 1.0, 1.0, spec) / x
        worst_fs = max(worst_fs, abs(boltzmann_ratio(x, spec) / formula - 1))
assert worst_fs < 1e-3

# ---- test: pocket conductivity by a direct sum over momentum space ----
temp, dk = 0.05, 0.04
axis = (np.arange(80) - 39.5) * dk
KX, KY, KZ = np.meshgrid(axis, axis, axis, indexing="ij")
K = np.sqrt(KX**2 + KY**2 + KZ**2)
kernel = 1 / (4 * temp * np.cosh((K - 1) / (2 * temp))**2)
direct = np.sum(KX**2 / K**2 * kernel) * dk**3 / (2 * np.pi)**3
smeared = (1 + np.pi**2 * temp**2 / 3) / (6 * np.pi**2)
assert abs(direct / smeared - 1) < 1e-3

# ---- test: deficit by finite differences, its rise and its limit ----
for spec in (0.0, 0.5):
    for x in (0.1, 1.0, 4.0):
        d = 1e-4 * x
        slope = (bulk_sheet(x + d, 1, 1, spec)
                 - bulk_sheet(x - d, 1, 1, spec)) / (2 * d)
        numeric = x * slope - bulk_sheet(x, 1, 1, spec)
        assert abs(numeric - deficit(x, 1, 1, spec)) < 1e-6
    values = [deficit(x, 1, 1, spec) for x in np.geomspace(0.01, 8, 40)]
    assert np.all(np.diff(values) > 0)
    assert abs(deficit(30.0, 1, 1, spec) - 0.375 * (1 - spec)) < 1e-6

# ---- test: the criterion, just below and just above the critical l ----
for factor, always_falls in ((0.95, True), (1.05, False)):
    mfp = factor * l_crit
    grid = np.geomspace(0.02, 30, 150) * mfp
    curve = [rho(t, pocket_sigma(valleys, kF, mfp), mfp) for t in grid]
    assert bool(np.all(np.diff(curve) > 0)) == always_falls


# ---- test: peak thickness, root of D = Gs against a direct search ----
def peak(s, mfp):
    root = brentq(lambda t: deficit(t, s, mfp, p) - Gs, 1e-3*mfp, 20*mfp)
    found = minimize_scalar(lambda q: -rho(np.exp(q), s, mfp),
                            bounds=(np.log(1e-3*mfp), np.log(20*mfp)),
                            method="bounded", options={"xatol": 1e-7})
    assert abs(np.exp(found.x) / root - 1) < 1e-3
    return root


l_clean, l_cu, kF_cu = 20 * nm, 40 * nm, 13.6 / nm
s_clean = pocket_sigma(valleys, kF, l_clean)
s_cu = pocket_sigma(2, kF_cu, l_cu)  # one sphere, two spins
t_clean, t_cu = peak(s_clean, l_clean), peak(s_cu, l_cu)

# ---- test: intercept of a straight-line fit to thick films ----
thick = np.array([40.0, 60.0, 80.0]) * nm
sheets = np.array([Gs + bulk_sheet(t, s0, l, p) for t in thick])
fit_slope, intercept = np.polyfit(thick / nm, sheets, 1)
assert abs(intercept / (Gs - threshold) - 1) < 1e-3

# ---- test: surface conductance of a Weyl slab and a trivial control ----
kT = sc.k * T
kT_slab = kT / (sc.hbar * velocity / spacing)
layer_counts = (7, 16, 32)
share = {n: slab_share(n, kT_slab) for n in layer_counts}
control = slab_share(16, kT_slab, cos_k0=1.5)
assert abs(share[32] - 1) < 0.1   # finite slab and thermal bulk remain
assert share[7] < share[16] < 1.1 and share[32] / share[16] < 1.2
assert control < 0.01

# ---- rough size of neglected effects ----
# The arc factor (share) is computed with the Fermi level at the nodes. The
# example's level lies about 0.2 eV away, where the 7-layer slab loses less,
# so the resistivities with that factor only illustrate a larger loss.
t_thin = layer_counts[0] * spacing
Gb_thin = bulk_sheet(t_thin, s0, l, p)
rho_arc = [1e8 * n * spacing / (share[n] * Gs
           + bulk_sheet(n * spacing, s0, l, p)) for n in layer_counts]
assert rho_arc[0] < rho_arc[1] < rho_arc[2]
rho_no_bulk = 1e8 * t_thin / (share[7] * Gs)
assert rho_no_bulk < 1e8 / s0
needed = (t_thin * 1e8 / rho(80 * nm) - Gb_thin) / Gs
EF = sc.hbar * velocity * kF
tau = kT / EF


def net_charge(mu):
    def integrand(E):
        return E**2 * (1 / (np.exp((E - mu) / tau) + 1)
                       - 1 / (np.exp((E + mu) / tau) + 1))
    return quad(integrand, 0, 1 + 40 * tau, limit=200)[0]


mu = brentq(lambda m: net_charge(m) - 1 / 3, 0.5, 1.2)
thermal = mu**2 + np.pi**2 * tau**2 / 3

# ---- printed numbers ----
print(f"pockets {valleys}, kF {kF*nm:.1f} 1/nm, bulk l {l/nm:.0f} nm, p {p:.0f}")
print(f"Fermi line per surface {line_length*nm:.0f} 1/nm, "
      f"surface l {l_surf/nm:.0f} nm, mean cos^2 {cos2}")
print(f"velocity {velocity:.1e} m/s, layer spacing {spacing/nm:.1f} nm, T {T:.0f} K")
print(f"conductance quantum e^2/h: {e2_h*1e3:.5f} mS")
print(f"bulk conductivity s0: {s0:.3e} S/m")
print(f"bulk resistivity: {1e8/s0:.1f} micro-ohm cm")
print(f"surface sheet conductance Gs, both surfaces: {Gs*1e3:.3f} mS")
print(f"threshold (3/8)(1-p) s0 l: {threshold*1e3:.3f} mS")
print(f"Gs / threshold: {Gs/threshold:.2f}")
print(f"critical bulk mean free path: {l_crit/nm:.2f} nm")
print(f"thickness Gs/s0: {Gs/s0/nm:.2f} nm")
print("film: t (nm), Gb (mS), Gs/t (S/m), total sigma (S/m), rho (micro-ohm cm),"
      " rho without surface")
for t in np.array([2.1, 4.8, 9.6, 20.0, 80.0]) * nm:
    print(f"  {t/nm:5.1f} {bulk_sheet(t, s0, l, p)*1e3:8.3f} {Gs/t:.3e}"
          f" {1e8/rho(t):.3e} {rho(t):7.1f} {rho(t, surface=0.0):7.1f}")
print(f"thick-film fit intercept: {intercept*1e3:.3f} mS")
print(f"thick-film fit slope: {fit_slope*1e3:.4f} mS/nm")
for name, s, mfp, tp in (("cleaner bulk", s_clean, l_clean, t_clean),
                         ("copper-like bulk", s_cu, l_cu, t_cu)):
    print(f"{name}: l {mfp/nm:.0f} nm, bulk rho {1e8/s:.2f} micro-ohm cm,"
          f" threshold {375*(1-p)*s*mfp:.2f} mS")
    print(f"  peak at t* {tp/nm:.2f} nm, rho there {rho(tp, s, mfp):.2f} micro-ohm cm")
    print("  rho at 2.1, 9.6, 80 nm: " + ", ".join(
        f"{rho(t*nm, s, mfp):.2f}" for t in (2.1, 9.6, 80)) + " micro-ohm cm")
print(f"copper-like kF: {kF_cu*nm:.1f} 1/nm")
print(f"largest relative error, film formula vs transport equation: {worst_fs:.1e}")
print("Weyl slab: layers, t (nm), conductance / full-arc value,"
      " rho with that factor (micro-ohm cm)")
for n, r in zip(layer_counts, rho_arc):
    print(f"  {n:3d} {n*spacing/nm:5.1f} {share[n]:.3f} {r:7.1f}")
print(f"trivial slab, 16 layers, same ratio: {control:.1e}")
print(f"kT in slab units: {kT_slab:.4f}")
print(f"bulk confinement kF t/pi at 2.1 nm: {kF*t_thin/np.pi:.2f}")
print(f"bulk share of conductance at 2.1 nm: {Gb_thin/(Gs+Gb_thin):.3f}")
print(f"rho at 2.1 nm, reduced arcs and no bulk: {rho_no_bulk:.1f} micro-ohm cm")
print(f"fraction of Gs at 2.1 nm that gives the 80 nm resistivity: {needed:.3f}")
print(f"bulk Fermi energy {EF/sc.e:.4f} eV, kT {kT/sc.e:.4f} eV")
print(f"bulk conductivity at 300 K / at 0 K, fixed charge and l: {thermal:.3f}")
print(f"interference scale e^2/(pi h) / G at 2.1 nm: "
      f"{e2_h/np.pi/(Gs+Gb_thin):.4f}")
print("all good")
```

It prints:

```
pockets 24, kF 1.0 1/nm, bulk l 5 nm, p 0
Fermi line per surface 40 1/nm, surface l 10 nm, mean cos^2 0.5
velocity 3.0e+05 m/s, layer spacing 0.3 nm, T 300 K
conductance quantum e^2/h: 0.03874 mS
bulk conductivity s0: 4.933e+05 S/m
bulk resistivity: 202.7 micro-ohm cm
surface sheet conductance Gs, both surfaces: 2.466 mS
threshold (3/8)(1-p) s0 l: 0.925 mS
Gs / threshold: 2.67
critical bulk mean free path: 8.16 nm
thickness Gs/s0: 5.00 nm
film: t (nm), Gb (mS), Gs/t (S/m), total sigma (S/m), rho (micro-ohm cm), rho without surface
    2.1    0.498 1.174e+06 1.412e+06    70.8   421.4
    4.8    1.598 5.138e+05 8.466e+05   118.1   300.5
    9.6    3.847 2.569e+05 6.576e+05   152.1   249.5
   20.0    8.943 1.233e+05 5.704e+05   175.3   223.6
   80.0   38.536 3.083e+04 5.125e+05   195.1   207.6
thick-film fit intercept: 1.541 mS
thick-film fit slope: 0.4933 mS/nm
cleaner bulk: l 20 nm, bulk rho 50.68 micro-ohm cm, threshold 14.80 mS
  peak at t* 5.83 nm, rho there 82.58 micro-ohm cm
  rho at 2.1, 9.6, 80 nm: 62.48, 78.89, 54.96 micro-ohm cm
copper-like bulk: l 40 nm, bulk rho 1.64 micro-ohm cm, threshold 912.33 mS
  peak at t* 0.80 nm, rho there 14.19 micro-ohm cm
  rho at 2.1, 9.6, 80 nm: 10.72, 4.53, 2.01 micro-ohm cm
copper-like kF: 13.6 1/nm
largest relative error, film formula vs transport equation: 3.4e-09
Weyl slab: layers, t (nm), conductance / full-arc value, rho with that factor (micro-ohm cm)
    7   2.1 0.777    87.0
   16   4.8 0.923   123.9
   32   9.6 0.987   152.8
trivial slab, 16 layers, same ratio: 1.4e-07
kT in slab units: 0.0393
bulk confinement kF t/pi at 2.1 nm: 0.67
bulk share of conductance at 2.1 nm: 0.168
rho at 2.1 nm, reduced arcs and no bulk: 109.6 micro-ohm cm
fraction of Gs at 2.1 nm that gives the 80 nm resistivity: 0.234
bulk Fermi energy 0.1975 eV, kT 0.0259 eV
bulk conductivity at 300 K / at 0 K, fixed charge and l: 0.947
interference scale e^2/(pi h) / G at 2.1 nm: 0.0042
all good
```
